# What a Frozen Core from Another Functional Does to Energy Differences

**Q:** I have a PAW dataset for gallium whose core was generated with PBE, and I want LDA reaction energies. The core orbitals are wrong by an amount proportional to the difference between the functionals. I therefore expect an error of first order in that difference in every energy difference I compute. Why would anyone accept this?

**A:** Let us first fix what is computed. Call the generating functional $A$ and the target functional $B$. I assume the following:

- Every energy is the $B$ total energy of all orbitals: it includes the kinetic energy of the frozen core orbitals actually used, and the exchange-correlation energy of the full density is evaluated with $B$.
- The valence orbitals are orthogonal to the core and fully relaxed, so the partial waves and projectors add no error of their own.
- Occupations are fixed, and the relaxed state is a minimum with respect to changes of the core.

For an environment $X$ (a molecule, a solid, or the free atom) let $E_X[c]$ be the lowest $B$ energy attainable when the core orbitals span the space $c$. Describe that space by coordinates $y$, the amplitudes with which other orbitals are mixed into the core. The origin $y=0$ is the $B$ core of the reference atom, and $y=d$ is the $A$ core of the same atom. To leading order $d$ is proportional to the difference between the functionals, so your worry concerns terms linear in $d$.

**Q:** Then start with the atom. What does the wrong core cost there?

**A:** The $B$ core minimizes the $B$ energy of the reference atom, so the gradient vanishes at $y=0$. With $H_{\rm at}$ the matrix of second derivatives there,

$$K\equiv E_{\rm at}(d)-E_{\rm at}(0)=\tfrac12\,d\cdot H_{\rm at}\,d+O(d^3).$$

This cannot be negative, and it is of second order. It vanishes if $d$ only mixes the core with full valence orbitals, because that leaves the total density matrix unchanged. It belongs to the atom, so it appears once for every atom that carries this core.

**Q:** In a molecule the atomic core is no longer the minimum, so the gradient need not vanish.

**A:** Correct, and that gradient must be kept. Expand the energy in $X$ about the same origin:

$$E_X(y)=E_X(0)+g_X\cdot y+\tfrac12\,y\cdot H_X\,y+\dots$$

Let $y=r$ be the core that is fully relaxed in $X$ under $B$. Mixing the core with full valence orbitals costs nothing, so several choices of $r$ give the same energy; take the one closest to the origin. The correct energy difference is $E_X(r)-E_{\rm at}(0)$, and you compute $E_X(d)-E_{\rm at}(d)$. Your error is

$$\Delta=[E_X(d)-E_{\rm at}(d)]-[E_X(r)-E_{\rm at}(0)].$$

Add and subtract $E_X(0)$, and use $E_{\rm at}(d)-E_{\rm at}(0)=K$:

$$\Delta=\underbrace{E_X(0)-E_X(r)}_{D_0}+\underbrace{E_X(d)-E_X(0)-K}_{M}.$$

The first part, $D_0$, is the ordinary frozen-core error. It is present even if the core was made with the right functional. The second part, $M$, is what the mismatch adds. Inserting the two expansions gives

$$M=L+Q+\dots,\qquad L=g_X\cdot d,\qquad Q=\tfrac12\,d\cdot(H_X-H_{\rm at})\,d.$$

The constant $K$ has dropped out because the same core sits on both sides of the difference.

**Q:** But $L$ is linear in $d$. That is the first-order error I predicted.

**A:** It is linear in $d$, so the flat statement that no first-order error exists would be false. What matters is its coefficient. The energy in $X$ is stationary at $y=r$. Differentiating the expansion there gives

$$0=g_X+H_X r+O(r^2)\quad\Rightarrow\quad g_X=-H_X r+O(r^2).$$

Therefore, to leading order,

$$L=-\,d\cdot H_X\,r .$$

The same relation gives the ordinary error:

$$D_0=-g_X\cdot r-\tfrac12\,r\cdot H_X r=r\cdot H_X r-\tfrac12\,r\cdot H_X r=\tfrac12\,r\cdot H_X r .$$

Let $x$ measure how strongly the environment differs from the reference atom, so that $r$ and $H_X-H_{\rm at}$ are both of order $x$. Then $D_0\sim x^2$, $L\sim d\,x$ and $Q\sim d^2x$. No term is of first order when $d$ and $x$ are counted together. If you hold the molecule fixed and vary only the functional, the error does have a linear term, with a slope set by how far the molecule would like to relax the core.

**Q:** Can that slope be obtained without the matrix $H_X$?

**A:** Yes, from one calculation in $X$ with the $B$ core frozen. Take real orbitals, two electrons in each core orbital $b_c$, and occupations $f_p$ between 0 and 2 for the remaining orbitals $p$, empty ones included. Let $F$ be the Kohn–Sham operator, so that a change $\delta\gamma$ of the density matrix changes the energy by $\mathrm{Tr}(F\,\delta\gamma)$.

First choose a path from the $B$ core to the $A$ core. Rotate the $A$ orbitals $a_c$ among themselves until they lie as close as possible to the $b_c$; this does not change the space they span. Then orthonormalize the set $b_c+\lambda(a_c-b_c)$ symmetrically. At $\lambda=1$ this gives the $A$ core. To first order in $\lambda$ the orthonormalization mixes core orbitals only with each other, so the part leaving the core space is

$$\delta b_c=\lambda\sum_p t_{pc}\,p,\qquad t_{pc}=\langle p|a_c\rangle .$$

The other orbitals must stay orthogonal to the core. From $\langle \delta b_c|p\rangle+\langle b_c|\delta p\rangle=0$ it follows that

$$\delta p=-\lambda\sum_c t_{pc}\,b_c .$$

Further mixing of the orbitals $p$ among themselves costs nothing at first order, because the valence is already optimized. Each orbital of occupation $f$ contributes $2f\langle\delta\phi|F|\phi\rangle$, hence

$$\delta E=4\sum_c\langle\delta b_c|F|b_c\rangle+2\sum_p f_p\langle\delta p|F|p\rangle
=\lambda\sum_{pc}(4-2f_p)\,t_{pc}F_{pc}.$$

The slope at $\lambda=0$ is the term we want:

$$L=2\sum_{pc}(2-f_p)\,\langle p|a_c\rangle\,\langle p|F|b_c\rangle .$$

A full valence orbital has $f_p=2$ and drops out, since exchanging character between two full orbitals leaves the density matrix unchanged. In the reference atom $F$ maps the $B$ core space into itself, so $\langle p|F|b_c\rangle=0$ and $L=0$. In a molecule the neighbours change $F$, and these matrix elements are the pull of the environment on the core.

**Q:** That settles the orders, but not the sizes. Give me a case with gallium.

**A:** Take the GaN diatomic molecule at a chosen distance of 2.0 Å and the difference $E(\mathrm{GaN})-E(\mathrm{Ga})-E(\mathrm{N})$. The target is LDA, with Slater exchange and Perdew–Wang correlation, and the Ga core comes from PBE. Nitrogen is treated with all its electrons, so it contributes no frozen-core error.

The model is non-relativistic and spin-restricted. The atoms are spherical, with their p electrons spread evenly over three orbitals. The molecule has two electrons shared equally by its two highest occupied π orbitals. The orbitals are expanded in Gaussians with these exponents, in bohr$^{-2}$:

- Ga: s, $0.05\times2.9^k$ (14 functions); p, the same series (10 per component); d, $0.2\times2.9^k$ (6 per component).
- N: s, $0.1\times3^k$ (10 functions); p, the same series (5 per component); d, a single exponent 0.8.

Here $k$ runs from 0. Exchange-correlation integrals are done on atom-centred grids. The equations are iterated to self-consistency, with the valence confined to the space orthogonal to the frozen core.

With all electrons relaxed the difference is $-4.73$ eV. It refers to these model atoms and is not a prediction of the measured dissociation energy. It is also not converged in the basis: two f functions on Ga (exponents 0.7 and 2.5) change it to $-4.76$ eV. The errors below are relative to this relaxed calculation in the same basis.

**Q:** And with the PBE core frozen?

**A:** First freeze 1s to 3p, 18 electrons, and leave 3d in the valence. In the atom, the PBE core raises the LDA energy by

$$K=88.7\ \text{meV}.$$

This value belongs to the basis above. A denser Ga basis, with exponent ratio 2.0, raises it by 3 meV to 91.7 meV, and raises the 112.7 meV of the larger core met below to 115.7 meV. In the molecule, freezing the LDA core gives $D_0=3.10$ meV. The slope formula gives $L=0.636$ meV. Second differences of self-consistent energies at $\lambda=0,\pm0.1$, molecule minus atom, give $Q=-0.007$ meV. To this order the mismatch adds

$$L+Q=0.636-0.007=0.629\ \text{meV},$$

and the self-consistent energies at full mismatch, $\lambda=1$, give the same $M=0.629$ meV. The total error is

$$\Delta=D_0+M=3.10+0.63=3.73\ \text{meV}.$$

The remainder $M$ is 0.7% of $K$. The digits refer to this basis: the two f functions on Ga change $M$ to 0.60 meV and $D_0$ to 3.65 meV. The value of $D_0$ needs care. In a finite basis the relaxed Ga core can also use the nitrogen functions, while the frozen core cannot, so $D_0$ contains a gain that has nothing to do with bonding. A Ga atom placed beside the nitrogen functions alone, without the nitrogen nucleus and electrons, already shows $D_0=2.8$ meV in the same basis, while its $M$ is zero within about 0.001 meV. This suggests that most of the 3.10 meV is a basis effect, and these numbers do not show whether the genuine frozen-core error of this small core is larger than $M$.

**Q:** How can the core be so nearly right and still cost 89 meV in the atom?

**A:** Compare the two core spaces. If $\sigma_i$ are the singular values of the overlap matrix between the two sets of core orbitals, then $2\sum_i(1-\sigma_i^2)$ electrons of the PBE core lie outside the LDA core space. Here that is $6.8\times10^{-5}$ of 18 electrons. The cost per displaced electron is

$$\frac{0.0887\ \text{eV}}{6.8\times10^{-5}}\approx1.3\ \text{keV}.$$

This is an average: about a tenth of the displaced charge goes into full valence orbitals, which costs nothing. Against mixing with the other orbitals the core is stiff, so a tiny displacement costs a visible energy. In the difference this cost cancels, apart from the small change of stiffness contained in $Q$.

**Q:** Does the derivation guarantee that $M$ is much smaller than $K$?

**A:** No. At a minimum $H_X$ has no negative eigenvalue, so the Cauchy–Schwarz inequality applies. With $K_X=\tfrac12\,d\cdot H_X d$,

$$|L|=|d\cdot H_X r|\le\sqrt{d\cdot H_X d}\,\sqrt{r\cdot H_X r}=\sqrt{2K_X}\sqrt{2D_0}=2\sqrt{K_XD_0}$$

to leading order. Since $K_X$ differs from $K$ by less than 0.1 meV here, the bound is

$$2\sqrt{88.7\times3.10}\approx33\ \text{meV}.$$

The computed $L$ is about fifty times smaller. Part of that factor probably comes from the basis gain contained in $D_0$, which enlarges the bound. The smallness of $L$ is a computed feature of the example; the derivation does not require it.

There is also a limit in which the ordering reverses. Shrink the mismatch by a factor $\lambda$ in the same molecule. The constant falls as $\lambda^2$ and the linear term as $\lambda$, so they become equal at

$$\lambda=\frac{L}{K}=\frac{0.636}{88.7}\approx0.007 .$$

For a still smaller mismatch the remainder exceeds the constant, though both are then negligible here. "Large constant, small remainder" describes a mismatch of the size found between PBE and LDA in this example. It is not a law for every pair of functionals.

**Q:** Gallium has a shallow 3d shell. What if I freeze that too?

**A:** Then the environment pulls harder on what you froze. With 1s to 3d frozen, 28 electrons, the same calculation gives

| Quantity | 1s–3p frozen (meV) | 1s–3d frozen (meV) |
|---|---:|---:|
| $K$ | 88.7 | 112.7 |
| $D_0$ | 3.10 | 40.4 |
| $L$ | 0.64 | 5.24 |
| $Q$ | −0.01 | −0.02 |
| $M$ | 0.63 | 5.23 |
| $D_0+M$ | 3.73 | 45.7 |

The constant grows by about a quarter, while $D_0$ grows thirteenfold and $M$ eightfold. The factor for $D_0$ is not a clean measure of the pull, because the basis gain has not been removed from either value. The error of the difference is now about 1% of 4.73 eV. In this basis, regenerating the core with LDA would remove 5 meV of it; the other 40 meV would remain until 3d is released into the valence, which reduces it to 3 meV. The 40 meV is not a converged value: the basis has no f functions on Ga, which the 3d shell needs to polarize fully. Adding the two f functions raises $D_0$ to 45 meV and leaves $M$ at 5.2 meV.

**Q:** You said the linear term is proportional to the pull of the environment. Can that be seen directly?

**A:** Use the Ga atom itself with a weak, adjustable change: remove $x$ electrons from its 4p shell and keep the 1s–3d core of the neutral atom. For $x=0.05$ and $x=0.10$ the slope formula gives $L=-0.065$ and $-0.142$ meV. The ordinary error is $D_0=0.0089$ and $0.0379$ meV. Doubling $x$ multiplies $L$ by 2.19 and $D_0$ by 4.28, close to the leading-order factors 2 and 4. In the denser basis the values shift by 2 to 6%, to $L=-0.063$ and $-0.139$ meV and $D_0=0.0084$ and $0.0363$ meV, with nearly the same factors.

The sign of $L$ is negative here and positive in the molecule. The linear term can therefore add to the ordinary frozen-core error or oppose it, whereas $D_0$ cannot be negative, because freezing restricts a minimization. Here $|L|$ is about 7 and 4 times $D_0$, so $D_0+L$ is negative. Since $L\sim d\,x$ and $D_0\sim x^2$, the mismatch term is the larger one when the environment differs only weakly from the reference atom, though both are then very small.

**Q:** One thing still bothers me. The PBE and LDA total energies of the Ga atom differ by 74 eV. Surely some of that enters if my dataset stores a PBE core energy?

**A:** It can enter the total energy. Suppose the program keeps the exchange-correlation energy of the core density $n_c$ from the generator and treats everything else with $B$. Its total energy is then shifted by

$$C=E_{\rm xc}^{A}[n_c]-E_{\rm xc}^{B}[n_c].$$

This shift is of first order in the difference between the functionals. For the 1s–3p core it is $-77.9$ eV ($-77.8$ eV in the denser basis), far larger than $K$. But $n_c$ is rigid, so $C$ is the same number in every environment and cancels in the difference just as $K$ does.

The cancellation would fail if the exchange-correlation energy of the full density, $n_c+n_v$ with $n_v$ the valence density, were also left with $A$. The shift would then depend on $n_v$, which changes from atom to molecule, and a term of first order in the functional difference would survive with no small core relaxation in front of it. That is why I required $B$ for the full density at the start.

**Q:** So when would my original fear come true in practice?

**A:** A large error appears when the constants do not cancel. Use the PBE core in the molecule and the LDA core in the free atom, with all energies evaluated in LDA. The atomic term $K$ is then no longer subtracted, and the error for the 1s–3p core becomes

$$D_0+M+K=3.10+0.63+88.73\approx92.5\ \text{meV},$$

instead of 3.7 meV. The added part, $K$, is still of second order in the difference between the functionals. If a stored core energy of the kind just described is mixed in as well, the mismatch includes $C$, which is of first order with no small factor in front and amounts to tens of eV. That is the error you feared. Keep the same core for each element on both sides of the reaction, balance the number of atoms, and evaluate the energy with the target functional throughout. Under the assumptions stated at the start, each species then contributes its own $D_0+M$, evaluated with all its cores frozen together and with $K$ subtracted once per frozen atom, and the error of the reaction energy is the sum for the products minus the sum for the reactants. In the GaN example with 3d frozen, the larger computed part is $D_0$, and releasing 3d into the valence reduces it. Errors from incomplete partial waves and projectors are not covered by this analysis.
